PARENT CLAMPING AND THE NUMBER OF DOMAIN STATES
Gd₂(MoO₄)₃, P-42₁m → Pba2

1. Result and conventions

A crystal passes from a parent phase with space group G to a phase with space group F, a subgroup of G. The number of domain states is the index of F in G:

n = [G:F] = (|G_p| / |F_p|) · (v_F / v_G)

G_p, F_p: point groups. v_G, v_F: primitive cell volumes.

Derivation. Let T_G and T_F be the translation groups. Reach T_F from G along two chains of subgroups:
[G:T_F] = [G:T_G][T_G:T_F] = |G_p| · v_F/v_G
[G:T_F] = [G:F][F:T_F] = n |F_p|
Equate the two and divide by |F_p|.

Conventions. Coordinates x, y, z refer to the parent cell a, b, c. In a product the right-hand operation acts first. A positive rotation about z is counterclockwise.

Sample: a stress-free capacitor plate of Gd₂(MoO₄)₃ with its electrodes normal to z.

2. The clamped count

Operations needed:
s: (x, y, z) → (y, −x, −z)
m: (x, y, z) → (y+½, x+½, z)
d: (x, y, z) → (−x+1, −y, z)
t: (x, y, z) → (x+1, y, z)

G is generated by the parent lattice with s and m. F is generated by the lattice of A = a−b, B = a+b, c, together with d and m.

Check of F. Put X = (x−y)/2 and Y = (x+y)/2. Then
m: (X, Y) → (−X, Y+½), a b-glide
dm: (X, Y) → (X+½, −Y), an a-glide
d: (X, Y) → (−X+½, −Y+½), a twofold axis
This is Pba2.

Orders: |G_p| = 8 and |F_p| = 4. The cell volume doubles. Hence n = (8/4) · 2 = 4.

The cosets are powers of one operation. Since s² = t⁻¹d, s² is not in F, and G = F ∪ sF ∪ s²F ∪ s³F. Also s d s⁻¹ equals d followed by the shift −(a+b), s m s⁻¹ = dm, and s maps the lattice of F onto itself. So F is normal in G, and each double coset FgF is the single coset gF.

Strain and polarisation. The point group of F leaves the in-plane stretch
U₊ = [[p, q], [q, p]]
with p > |q|. Take q > 0. The operation s turns U₊ into
U₋ = [[p, −q], [−q, p]]
The polarisation lies along z, and s reverses it. Both quantities are kept by the operations with linear parts in mm2, a subgroup of index 2 in G. Clamped count: 2 ferroelastic states, 2 ferroelectric states, each with 2 translational variants.

3. Where the assumption enters

The index counts the images gS of one state S. Two operations give the same image when they differ by an element of the stabiliser F. This step assumes that every domain in the sample is one of these images, with the orientation that G gives it. That is parent clamping: no domain turns relative to the parent axes.

Test it at a wall. Let S₊ and S₋ meet on the plane x = 0. A parent row of length ℓ along y becomes ℓ(q, p) on one side and ℓ(−q, p) on the other. The ends are a distance 2qℓ apart. For q ≠ 0 the two clamped domains do not fit.

4. The rotation that closes the gap

Drop clamping and let domains turn about z. Premises: each domain is homogeneous, it carries its spontaneous stretch and no further strain, and the displacement is continuous across a plane wall.

Continuity requires the difference of the two deformation matrices to have the form u nᵀ, where n is the wall normal in parent coordinates. The in-plane determinant of the difference must therefore vanish.

Turn S₊ by θ relative to S₋. With R(θ) the rotation matrix,
det[R(θ)U₊ − U₋] = 2(p²−q²) − 2(p²+q²) cos θ

Set this to zero:
cos θ = (p²−q²)/(p²+q²)

Define η = q/p and φ = arctan η. Then cos θ = cos 2φ, so
θ = ±2φ

The two signs belong to two walls. To remove a common rotation of both domains, let each wall keep its parent direction.

Wall x = 0: S₊ turns by +φ and S₋ by −φ. Both images of the y row then lie along y, and
R(φ)U₊ − R(−φ)U₋ = [[0, 0], [4pq/r, 0]], r = √(p²+q²)

Wall y = 0: S₊ turns by −φ and S₋ by +φ. The difference is [[0, 4pq/r], [0, 0]].

Both differences have the required form. For small η,
2φ = 2η − (2/3)η³ + …
The first correction to the clamped orientation is a relative rotation 2η, linear in the spontaneous shear.

5. The corrected count

A domain state is now a pair (S, ω), with S the clamped state and ω = ±φ its rotation about z. An operation g acts on both parts. From g R(ω) g⁻¹:
s: ω → ω, while U₊ ↔ U₋
m: ω → −ω, while U₊ → U₊

The stabiliser of (S, ω) is the part of F that also keeps ω. Call it K. It contains the lattice of F and the operation d, but not m. Hence [F:K] = 2, and

n′ = [G:K] = [G:F][F:K] = 4 · 2 = 8

Are all 8 present? The wall x = 0 supplies (S₊, +φ) and (S₋, −φ). The wall y = 0 supplies (S₊, −φ) and (S₋, +φ). That makes 4 combinations of strain and rotation, each with 2 translational variants. A sample with both wall families, in separate regions, and with both variants of each combination contains all 8. A region with one family has 2 combinations and at most 4 states.

Counts before and after the correction:
all domain states: 4 → 8
ferroelastic states, told apart by strain and rotation: 2 → 4
ferroelectric states, told apart by the polarisation vector: 2 → 2

The last line does not change because a rotation about z leaves a vector along z as it is. The electrodes, normal to z, see the same two polarisation values with or without clamping.

6. What happens to the domain pairs

K is normal in G: s and m map its lattice onto itself, s d s⁻¹ is d with a lattice shift of F, and so is m d m⁻¹. The double cosets KgK are therefore the 8 cosets gK. Since m s m⁻¹ = ds, they can be written sʲmᵏK with j = 0…3 and k = 0, 1.

Let D be the in-plane determinant of the difference between the two deformation matrices of a pair.

K: a state with itself.
s²K: same strain, same rotation, shifted lattice. The difference is zero, so the pair fits on any plane.
mK, s²mK: same strain, opposite rotations. D = 4 sin²φ (p²−q²) > 0. No coherent plane wall.
sK, s³K: opposite strains, same rotation. D = −4q² < 0. No coherent plane wall.
smK, s³mK: opposite strains, opposite rotations. D = 0. A coherent wall exists.

The clamped ferroelastic class sF thus splits into sK, which does not fit, and smK, which does. The clamped count gives the symmetry relation between two states. The corrected count also tells which relative orientation can share a wall.

7. Size of the correction

The change in the count, from 4 to 8, follows from the two space groups and the wall premises. It is the same for every q between 0 and p.

The angle needs the shear. Take a model plate with an assumed η = 0.0015. Then

relative rotation across a wall: 2φ = 3.00 mrad = 0.172 degrees
linear estimate: 2η = 3.00 mrad
relative excess of the linear estimate: 7.5 × 10⁻⁷

Gap removed by the rotation. Let L = pℓ be the wall length. The clamped domains would miss each other by 2qℓ = 2ηL at the far end. For an assumed L = 1000 nm this is 3.00 nm.

Which count does an orientation map return? The states (S₊, +φ) and (S₊, −φ) have equal strain and differ by the angle 2φ. Assume a map that separates angles above 0.05 degrees. In the model plate 2φ exceeds this threshold, so a map that covers walls of both families, with the domains on either side, shows 4 orientations where the clamped count gives 2. Translational variants have equal orientation and stay unresolved in such a map.

8. Exercises

(a) Express η by the edges A and B of the orthorhombic cell, and find 2φ for B/A = 1.004.

Answer. The directions a+b and a−b are stretched by p+q and p−q. Their parent lengths are equal, so B/A = (p+q)/(p−q) and
η = (B−A)/(B+A)
The rotation is 2φ = 0.229 degrees.

(b) Below which η does the map of section 7 fail to separate (S₊, +φ) from (S₊, −φ)?

Answer. The condition is 2 arctan η = δ, with δ the threshold angle. Hence η = tan(δ/2) = 4.36 × 10⁻⁴.

(c) How many classes of unordered pairs of distinct states are there, with and without clamping?

Answer. Exchanging the two members replaces g by g⁻¹. With clamping, sF and s³F merge and s²F stays alone: 2 classes. Without clamping, sK merges with s³K and smK with s³mK, while s²K, mK and s²mK each stay alone: 5 classes.

9. Summary

The clamped index n = [G:F] treats domain orientations as fixed by the parent. Coherent walls turn the domains by ±φ with tan φ = q/p. The stabiliser shrinks from F to K, and the count becomes n[F:K]. For P-42₁m → Pba2 this gives 8 states in place of 4, with the two polarisation values unchanged.